# The Computational Standard Hydrogen Electrode from Proton Removal in Water: verification in Python

```python
"""
RESULT UNDER TEST: computational standard hydrogen electrode (SHE)
  e U = W_ox + W_dp + mu(H2)/2 + kT ln[c_W z_d/(3 c0 Lambda^3)] - D_q
W_ox : work of removing an electron from the reduced species
W_dp : work of turning H3O+ in water into H2O + restrained dummy proton
z_d  : configuration volume of the dummy; Lambda: proton thermal wavelength
c_W, c0 : water concentration and 1 mol/L; D_q: quantum minus classical
          free energy of the proton bound in H3O+
A periodic cell has zero mean potential. Its unknown true mean phi enters
W_ox as -phi and W_dp as +phi, so it cancels for equal offsets.
Atomic units are used for electrostatics; eV and angstrom for the example.
"""
import itertools
import numpy as np
from scipy import constants as C
from scipy.special import erf, erfc
from scipy.integrate import quad
from scipy.interpolate import BarycentricInterpolator
from scipy.linalg import eigh_tridiagonal
from scipy.fft import rfftn, irfftn
from pyscf import gto, scf, cc, fci

HA = C.physical_constants["Hartree energy in eV"][0]
BOHR = C.physical_constants["Bohr radius"][0] * 1e10     # angstrom
MP = C.m_p / C.m_e
KB = C.k / C.e                                           # eV/K
T = 298.15
kT = KB * T


# ---------- Madelung constant of a point charge in a cubic background ------
def madelung(eta):
    m = np.array([v for v in itertools.product(range(-7, 8), repeat=3)
                  if any(v)], float)
    d = np.sqrt((m**2).sum(1))
    g2 = (2*np.pi*d)**2
    xi = (erfc(eta*d)/d).sum() + (4*np.pi/g2*np.exp(-g2/(4*eta**2))).sum()
    return -(xi - 2*eta/np.sqrt(np.pi) - np.pi/eta**2)


ALPHA = madelung(2.0)
assert abs(ALPHA - madelung(2.5)) < 1e-9


# ---------- explicit Gaussian charges: periodic cell and open space --------
def pair_sum(a, b):
    """Coulomb sum between Gaussian charge sets (charges, widths, places)."""
    d = np.linalg.norm(a[2][:, None, :] - b[2][None, :, :], axis=2)
    d = np.maximum(d, 1e-9)
    w = np.sqrt(2*(a[1][:, None]**2 + b[1][None, :]**2))
    return float((a[0][:, None]*b[0][None, :]*erf(d/w)/d).sum())


def charges(items):
    return (np.array([i[0] for i in items], float),
            np.array([i[1] for i in items], float),
            np.array([i[2] for i in items], float))


V_W = 30.0                      # angstrom^3 per solvent molecule
Z_W = 8.0                       # charge of core and of electron cloud
S_CORE, S_CLOUD = 0.35, 0.50    # angstrom
S_P, S_OX, S_EL = 0.30, 0.40, 0.90
sc, sv, sp, so, se = np.array([S_CORE, S_CLOUD, S_P, S_OX, S_EL])/BOHR
M_W = 3*Z_W*(sc**2 - sv**2)     # second moment of one molecule
PHI = -2*np.pi*M_W/(3*V_W/BOHR**3)
ORIGIN = [0.0, 0.0, 0.0]
water = [(Z_W, sc, ORIGIN), (-Z_W, sv, ORIGIN)]
ion = water + [(1.0, sp, [1.0/BOHR, 0.0, 0.0])]


def redox_species(z):
    ox = [(z + 1.0, so, ORIGIN)]
    return ox + [(-1.0, se, ORIGIN)], ox


class Cell:
    def __init__(self, n, seed):
        a = V_W**(1/3)/BOHR
        self.n, self.L = n, n*a
        self.V = self.L**3
        sites = np.array([v for v in itertools.product(range(n), repeat=3)
                          if any(v)], float)*a
        rng = np.random.default_rng(seed)
        self.host = sites + rng.uniform(-0.1, 0.1, sites.shape)/BOHR
        m = int(np.ceil(5.2*self.L/(2*np.pi*sp)))
        self.g = 2*np.pi*np.arange(-m, m + 1)/self.L
        g = self.g**2
        self.g2 = g[:, None, None] + g[None, :, None] + g[None, None, :]
        form = Z_W*(np.exp(-self.g2*sc**2/2) - np.exp(-self.g2*sv**2/2))
        self.rho_host = form*self.phases(self.host)
        shifts = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
        pts = (self.host[None] + shifts[:, None, :]*self.L).reshape(-1, 3)
        k = len(pts)
        self.cluster = (np.r_[np.full(k, Z_W), np.full(k, -Z_W)],
                        np.r_[np.full(k, sc), np.full(k, sv)],
                        np.vstack([pts, pts]))

    def phases(self, points):
        e = [np.exp(-1j*np.outer(points[:, i], self.g)) for i in range(3)]
        xy = (e[0][:, :, None]*e[1][:, None, :]).reshape(len(points), -1)
        return (xy.T @ e[2]).reshape(self.g2.shape)

    def periodic(self, items):
        rho = self.rho_host.copy()
        for q, s, x in items:
            rho += q*np.exp(-self.g2*s**2/2)*self.phases(np.array([x]))
        ok = self.g2 > 1e-12
        return 2*np.pi/self.V*float((np.abs(rho[ok])**2/self.g2[ok]).sum())

    def open(self, items):
        s = charges(items)
        return 0.5*pair_sum(s, s) + pair_sum(s, self.cluster)

    def mean_potential(self, extra_moment):
        moment = len(self.host)*M_W + extra_moment
        return -2*np.pi*moment/(3*self.V)


residue = {}
shifts_27 = None
for n, seed in ((3, 1), (4, 2)):
    cell = Cell(n, seed)
    phi_ion = cell.mean_potential(M_W + 3*sp**2)
    d_dp = ((cell.periodic(water) - cell.periodic(ion))
            - (cell.open(water) - cell.open(ion)))
    assert abs(d_dp - (ALPHA/(2*cell.L) + phi_ion)) < 1e-6
    for z in (0, 1):
        red, ox = redox_species(z)
        d_ox = ((cell.periodic(ox) - cell.periodic(red))
                - (cell.open(ox) - cell.open(red)))
        phi_ox = cell.mean_potential((z + 1)*3*so**2)
        phi_red = cell.mean_potential((z + 1)*3*so**2 - 3*se**2)
        law = (-(2*z + 1)*ALPHA/(2*cell.L)
               - (z + 1)*phi_ox + z*phi_red)
        assert abs(d_ox - law) < 1e-6
        if z == 0:
            residue[n] = d_ox + d_dp
            if n == 3:
                shifts_27 = (d_ox, d_dp)
                L27 = cell.L
assert abs(residue[4]/residue[3] - 27/64) < 1e-3


# ---------- a surface double layer acts oppositely on the two works --------
def shell(radius, total, n=1500):
    i = np.arange(n) + 0.5
    c = 1 - 2*i/n
    a = np.pi*(1 + 5**0.5)*i
    s = np.sqrt(1 - c*c)
    xyz = radius*np.column_stack([s*np.cos(a), s*np.sin(a), c])
    return np.full(n, total/n), np.full(n, 0.1), xyz


CHI = 0.30/HA
q_shell = CHI/(1/80 - 1/81)
layers = (shell(80.0, q_shell), shell(81.0, -q_shell))


def layer_energy(items):
    return sum(pair_sum(charges(items), s) for s in layers)


red, ox = redox_species(0)
chi_ox = layer_energy(ox) - layer_energy(red)
chi_dp = layer_energy(water) - layer_energy(ion)
assert abs(chi_ox - CHI) < 1e-5 and abs(chi_dp + CHI) < 1e-5
assert abs(chi_ox + chi_dp) < 1e-5


# ---------- the monopole image term is screened by the dielectric ----------
EPS_TEST = 4.0


def permittivity(r):
    return 1 + (EPS_TEST - 1)*0.5*(1 + erf(r - 3.0))


def dielectric_cell(n, h=0.5):
    x = (np.arange(n) - n//2)*h
    r = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2
                + x[None, None, :]**2)
    eps = permittivity(r)
    rho = np.exp(-r*r/2)/(2*np.pi)**1.5
    rho -= rho.mean()
    g = 2*np.pi*np.fft.fftfreq(n, h)
    gz = 2*np.pi*np.fft.rfftfreq(n, h)
    comps = (g[:, None, None], g[None, :, None], gz[None, None, :])
    g2 = comps[0]**2 + comps[1]**2 + comps[2]**2
    g2[0, 0, 0] = 1.0

    def operator(f):
        fk = rfftn(f)
        out = np.zeros_like(fk)
        for gi in comps:
            out -= 1j*gi*rfftn(eps*irfftn(1j*gi*fk, s=f.shape))
        return irfftn(out, s=f.shape)

    def precondition(f):
        fk = rfftn(f)/g2
        fk[0, 0, 0] = 0
        return irfftn(fk, s=f.shape)

    phi = np.zeros_like(rho)
    res = 4*np.pi*rho
    start = np.linalg.norm(res)
    y = precondition(res)
    p = y.copy()
    ry = np.vdot(res, y)
    for _ in range(60):
        ap = operator(p)
        step = ry/np.vdot(p, ap)
        phi += step*p
        res -= step*ap
        if np.linalg.norm(res) < 1e-8*start:
            break
        y = precondition(res)
        new = np.vdot(res, y)
        p = y + new/ry*p
        ry = new
    assert np.linalg.norm(res) < 1e-7*start
    return n*h, 0.5*float((rho*phi).sum())*h**3


def field_density(r):
    q = erf(r/np.sqrt(2)) - np.sqrt(2/np.pi)*r*np.exp(-r*r/2)
    return 0.5*q*q/(permittivity(r)*r*r)


open_energy = (quad(field_density, 1e-6, 10, epsabs=1e-11, limit=200)[0]
               + 1/(2*EPS_TEST*10))
(l1, e1), (l2, e2) = dielectric_cell(45), dielectric_cell(63)
slope = ((e1 - open_energy)*l1**3 - (e2 - open_energy)*l2**3)/(l1**2 - l2**2)
slope_law = -ALPHA/(2*EPS_TEST)
assert abs(slope/slope_law - 1) < 0.01

# ---------- counting of identical nuclei -----------------------------------
for n in (2, 3):
    weight = []
    for protons in (2*n + 1, 2*n):
        target = sorted([2]*(n - 1) + [protons - 2*(n - 1)])
        count = sum(sorted(a.count(i) for i in range(n)) == target
                    for a in itertools.product(range(n), repeat=protons))
        weight.append(count/float(np.prod(np.arange(1, protons + 1))))
    assert abs(weight[0]/weight[1] - n/3) < 1e-12


# ---------- coupling integral and independence of the restraint ------------
def dummy_volume(k, t=T):
    return (2*np.pi*KB*t/k)**1.5


r = np.linspace(0, 2.5, 20001)[1:]
e_bound = -12 + 10*r**2 + 10*r**4
boltz = 4*np.pi*r**2*np.exp(-(e_bound + 12)/kT)
direct = kT*np.log(boltz.sum()*(r[1] - r[0])) + 12
nodes, weights = np.polynomial.legendre.leggauss(24)
for k in (2.5, 8.0):
    e_dummy = 0.5*k*r**2
    work = 0.0
    for x, w in zip(nodes, weights):
        eta = (x + 1)/2
        u = (1 - eta)*e_bound + eta*e_dummy
        prob = r**2*np.exp(-(u - u.min())/kT)
        work += w/2*((e_dummy - e_bound)*prob).sum()/prob.sum()
    assert abs(work + kT*np.log(dummy_volume(k)) - direct) < 1e-5


# ---------- thermal wavelength and quantum correction ----------------------
def wavelength(mass, t=T):
    return C.h/np.sqrt(2*np.pi*mass*C.k*t)*1e10          # angstrom


def quantum_correction(quanta, t=T):
    x = np.asarray(quanta)/(KB*t)
    return KB*t*float(np.sum(x/2 + np.log(1 - np.exp(-x)) - np.log(x)))


k_si = 30*C.e/1e-20
quantum = C.hbar*np.sqrt(k_si/C.m_p)/C.e
level_sum = np.exp(-(np.arange(200) + 0.5)*quantum/kT).sum()
free_quantum = -3*kT*np.log(level_sum)
free_classical = -kT*np.log(dummy_volume(30.0)/wavelength(C.m_p)**3)
assert abs(free_quantum - free_classical
           - quantum_correction([quantum]*3)) < 1e-9


# ---------- hydrogen molecule ----------------------------------------------
def h2_energy(distance, basis, full=False):
    mol = gto.M(atom=[("H", (0, 0, 0)), ("H", (0, 0, distance))],
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    if full:
        return float(fci.FCI(mf).kernel()[0])
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-9
    solver.conv_tol_normt = 1e-7
    solver.kernel()
    assert solver.converged
    return float(solver.e_tot)


assert abs(h2_energy(1.4, "cc-pvdz")
           - h2_energy(1.4, "cc-pvdz", True)) < 1e-6
knots = 1.7 + 1.1*np.cos(np.pi*np.arange(10)/9)
values = np.array([h2_energy(x, "cc-pvqz") for x in knots])
smooth = BarycentricInterpolator(knots, values - 1/knots)
rr = np.linspace(0.6, 2.8, 802)[1:-1]
hr = rr[1] - rr[0]
curve = smooth(rr) + 1/rr
e_min = float(curve.min())
levels = []
for j in range(8):
    diag = curve + j*(j + 1)/(MP*rr**2) + 2/(MP*hr**2)
    off = np.full(len(rr) - 1, -1/(MP*hr**2))
    levels.append(eigh_tridiagonal(diag, off, eigvals_only=True,
                                   select="i", select_range=(0, 0))[0])
levels = np.array(levels)*HA
J = np.arange(8)


def rotation_sum(t):
    spin = np.where(J % 2 == 0, 1, 3)/4
    return float((spin*(2*J + 1)
                  * np.exp(-(levels - levels[0])/(KB*t))).sum())


B_rot = (levels[1] - levels[0])/2
assert abs(rotation_sum(T)/(kT/(2*B_rot) + 1/6) - 1) < 0.02
P0 = 1e5


def mu_h2(t):
    volume = C.k*t/P0*1e30
    lam = wavelength(2*C.m_p + 2*C.m_e, t)
    return levels[0] - KB*t*np.log(rotation_sum(t)*volume/lam**3)


basis_change = abs(h2_energy(1.4, "cc-pvqz")
                   - h2_energy(1.4, "cc-pvtz"))*HA/2

# ---------- worked example --------------------------------------------------
eta = np.array([0, 0.5, 1])
gap_ox = np.array([3.3, 2.5, 1.7])
gap_dp = np.array([17.4, 15.0, 12.0])


def integrate_gaps(gaps):
    area = np.polyval(np.polyint(np.polyfit(eta, gaps, 2)), 1.0)
    assert abs(area - (gaps[0] + 4*gaps[1] + gaps[2])/6) < 1e-10
    return float(area)


w_ox, w_dp = integrate_gaps(gap_ox), integrate_gaps(gap_dp)
K_D = 2.5
modes = np.array([3000.0, 1500.0, 1000.0])
quanta = C.h*C.c*100*modes/C.e
ratio_c = 1/(V_W*1e-30)/(1000*C.N_A)


def standard_term(t):
    return KB*t*np.log(ratio_c*dummy_volume(K_D, t)
                       / (3*wavelength(C.m_p, t)**3))


def reference(t):
    return mu_h2(t)/2 + standard_term(t) - quantum_correction(quanta, t)


U = w_ox + w_dp + reference(T)
phi = PHI*HA
EPS_W = 80.0
image = ALPHA/(EPS_W*L27)*HA
T_BATH = 333.15

print(f"Temperature: {T:.2f} K; thermal energy: {kT:.5f} eV")
print(f"Volume per solvent molecule: {V_W:.1f} angstrom^3")
print(f"Solvent core and cloud charge: {Z_W:.0f} e")
print(f"Core, cloud widths: {S_CORE:.2f}, {S_CLOUD:.2f} angstrom")
print(f"Proton, Ox, electron widths: {S_P:.2f}, {S_OX:.2f}, "
      f"{S_EL:.2f} angstrom")
print(f"Madelung constant alpha: {ALPHA:.6f} (no unit)")
print(f"Edge of 27-site cell: {L27*BOHR:.3f} angstrom")
print(f"Bulk mean potential phi: {phi:.3f} V")
print(f"27-site shift of electron work: {shifts_27[0]*HA:.3f} eV")
print(f"27-site shift of proton work: {shifts_27[1]*HA:.3f} eV")
print(f"Residue of sum, 27 sites: {residue[3]*HA:.4f} eV")
print(f"Residue of sum, 64 sites: {residue[4]*HA:.4f} eV")
print(f"Surface dipole, electron work: {chi_ox*HA:.4f} eV")
print(f"Surface dipole, proton work: {chi_dp*HA:.4f} eV")
print(f"Dielectric test permittivity: {EPS_TEST:.1f} (no unit)")
print(f"Numerical image slope: {slope:.5f} hartree bohr")
print(f"Predicted image slope: {slope_law:.5f} hartree bohr")
print(f"H2 minimum electronic energy: {e_min*HA:.4f} eV")
print(f"H2 zero-point energy: {levels[0] - e_min*HA:.4f} eV")
print(f"H2 rotational sum: {rotation_sum(T):.4f} (no unit)")
print(f"H2 standard pressure: {P0/1e5:.1f} bar")
print(f"Half H2 chemical potential: {mu_h2(T)/2:.4f} eV")
print("Electron gaps at eta 0, 1/2, 1:", gap_ox, "eV")
print("Proton gaps at eta 0, 1/2, 1:", gap_dp, "eV")
print(f"Cell electron work W_ox: {w_ox:.4f} eV")
print(f"Cell proton work W_dp: {w_dp:.4f} eV")
print(f"Dummy spring constant: {K_D:.2f} eV/angstrom^2")
print(f"Dummy volume z_d: {dummy_volume(K_D):.5f} angstrom^3")
print(f"Proton thermal wavelength: {wavelength(C.m_p):.4f} angstrom")
print(f"Water concentration / 1 mol/L: {ratio_c:.2f} (no unit)")
print(f"Counting and standard-state term: {standard_term(T):.4f} eV")
print("Effective proton modes:", modes, "cm^-1")
print(f"Quantum correction D_q: {quantum_correction(quanta):.4f} eV")
print(f"Sum of all reference terms: {reference(T):.4f} eV")
print(f"Potential U against SHE: {U:.4f} V")
print(f"Vacuum-referenced electron work: {w_ox + phi:.4f} eV")
print(f"Vacuum-referenced proton work: {w_dp - phi:.4f} eV")
print(f"Model absolute SHE level: {w_ox + phi - U:.4f} eV")
print(f"Neglected: 1% density mismatch: {0.01*phi:.4f} eV")
print(f"Permittivity for image estimate: {EPS_W:.0f} (no unit)")
print(f"Neglected: image term per unit z: {image:.4f} eV")
print(f"Proton gap curvature effect: {w_dp - gap_dp[[0, 2]].mean():.4f} eV")
print(f"H2 basis change TZ to QZ, half: {basis_change:.4f} eV")
print(f"Warm bath temperature: {T_BATH:.2f} K")
print(f"Reference change, works fixed: "
      f"{reference(T_BATH) - reference(T):.4f} eV")
print(f"Ideal H+/H2 shift at pH 3, 298 K: {-3*kT*np.log(10):.4f} V")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 298.15 K; thermal energy: 0.02569 eV
Volume per solvent molecule: 30.0 angstrom^3
Solvent core and cloud charge: 8 e
Core, cloud widths: 0.35, 0.50 angstrom
Proton, Ox, electron widths: 0.30, 0.40, 0.90 angstrom
Madelung constant alpha: 2.837297 (no unit)
Edge of 27-site cell: 9.322 angstrom
Bulk mean potential phi: 3.076 V
27-site shift of electron work: -5.136 eV
27-site shift of proton work: 5.258 eV
Residue of sum, 27 sites: 0.1218 eV
Residue of sum, 64 sites: 0.0514 eV
Surface dipole, electron work: 0.3000 eV
Surface dipole, proton work: -0.3000 eV
Dielectric test permittivity: 4.0 (no unit)
Numerical image slope: -0.35469 hartree bohr
Predicted image slope: -0.35466 hartree bohr
H2 minimum electronic energy: -31.9406 eV
H2 zero-point energy: 0.2703 eV
H2 rotational sum: 1.9313 (no unit)
H2 standard pressure: 1.0 bar
Half H2 chemical potential: -15.9932 eV
Electron gaps at eta 0, 1/2, 1: [3.3 2.5 1.7] eV
Proton gaps at eta 0, 1/2, 1: [17.4 15.  12. ] eV
Cell electron work W_ox: 2.5000 eV
Cell proton work W_dp: 14.9000 eV
Dummy spring constant: 2.50 eV/angstrom^2
Dummy volume z_d: 0.01641 angstrom^3
Proton thermal wavelength: 1.0074 angstrom
Water concentration / 1 mol/L: 55.35 (no unit)
Counting and standard-state term: -0.0313 eV
Effective proton modes: [3000. 1500. 1000.] cm^-1
Quantum correction D_q: 0.1808 eV
Sum of all reference terms: -16.2053 eV
Potential U against SHE: 1.1947 V
Vacuum-referenced electron work: 5.5762 eV
Vacuum-referenced proton work: 11.8238 eV
Model absolute SHE level: 4.3814 eV
Neglected: 1% density mismatch: 0.0308 eV
Permittivity for image estimate: 80 (no unit)
Neglected: image term per unit z: 0.0548 eV
Proton gap curvature effect: 0.2000 eV
H2 basis change TZ to QZ, half: 0.0199 eV
Warm bath temperature: 333.15 K
Reference change, works fixed: -0.0087 eV
Ideal H+/H2 shift at pH 3, 298 K: -0.1775 V
ALL CHECKS PASSED
```
